# Milne Layers and the Effective Thickness of a Gray Phonon Film

A 400 nm GaAs film, modelled with a single phonon free path of 73.5 nm and ideal contacts, passes heat as if it were 504.4 nm of bulk material. The extra 104.4 nm is 1.42 free paths. A short argument gives four thirds of a free path instead, or 98.0 nm. Where does the difference come from, and when does it matter?

## 1. The model, and a film with no scattering

Let $x$ run across the film, $0<x<L$, and let $\mu$ be the cosine of a phonon's direction with the $x$ axis. All phonons have speed $v$ and free path $\Lambda$; this is the gray assumption. Scattering is isotropic and conserves energy. Temperature differences are small enough for a linear response, with constant heat capacity $C$ per volume.

Write $\psi(x,\mu)$ for the temperature deviation carried by phonons in direction $\mu$, in units of the contact difference $\Delta T$. Its angular mean $\varphi=\frac12\int_{-1}^1\psi\,d\mu$ is the local temperature defined by energy density. With $z=x/\Lambda$ and $\tau=L/\Lambda$, scattering relaxes $\psi$ toward $\varphi$:

$$\mu\,\partial_z\psi+\psi=\varphi,\qquad q=\tfrac12Cv\,\Delta T\,J,\qquad J=\int_{-1}^{1}\mu\psi\,d\mu. \tag{1}$$

Integrating the first equation over $\mu$ gives $dJ/dz=2\varphi-2\varphi=0$, so the heat flux $q$ is uniform.

Deep inside a thick film $\varphi$ is linear, and $\psi=\varphi-\mu\varphi'$ solves (1), because $\mu\varphi'+\varphi-\mu\varphi'=\varphi$. Its flux is $J=-\frac23\varphi'$. Hence $q=-\frac13Cv\Lambda\,dT/dx$, and the bulk conductivity is $k=Cv\Lambda/3$.

Define the effective thickness by $q=k\Delta T/L_{\rm eff}$. Then

$$\frac{L_{\rm eff}}{\Lambda}=\frac{2k}{Cv\Lambda J}=\frac{2}{3J}. \tag{2}$$

Here $\Delta T$ is the difference between the contacts, so temperature jumps at the walls are included. The contacts are black: they absorb every arriving phonon and emit isotropically at their own temperature.

The simplest case is $\tau\to0$. Phonons from the hot side have $\psi=1$, those from the cold side $\psi=0$, and $J=\int_0^1\mu\,d\mu=\frac12$. Equation (2) gives $L_{\rm eff}=\frac43\Lambda$. Four thirds is therefore correct for a film without scattering.

## 2. One wall of a thick film

In a thick film each wall can first be treated alone. Put a black contact at zero deviation at $z=0$, with the film filling $z>0$. No deviation enters: $\psi(0,\mu)=0$ for $\mu>0$. Far away require

$$\psi\to z+z_0-\mu,\qquad \varphi\to z+z_0. \tag{3}$$

This is the Milne problem. The straight part of the profile extrapolates to zero at a distance $z_0$ behind the wall, so two walls should add $2z_0$ free paths.

A first estimate uses the interior form $\psi=z+\ell-\mu$ right up to the wall and asks only that the total incoming flux vanish:

$$\int_0^1\mu(\ell-\mu)\,d\mu=\frac{\ell}{2}-\frac13=0,\qquad \ell=\frac23 .$$

Two walls then give $\frac43$ again, now for a thick film. But the incoming intensity $\frac23-\mu$ is zero only on average, not direction by direction.

An exact identity shows which way this errs. Multiply (1) by $\mu$ and integrate. The right side vanishes, so

$$\frac{d}{dz}\int_{-1}^1\mu^2\psi\,d\mu=-J=\frac23 ,$$

where $J=-\frac23$ follows from (3). The far form fixes the constant, giving $\int\mu^2\psi\,d\mu=\frac23(z+z_0)$ at every $z$. At the wall there are only escaping phonons. Writing $\psi_{\rm out}(\mu)=\psi(0,-\mu)$ for $\mu>0$,

$$z_0=\frac{\int_0^1\mu^2\psi_{\rm out}\,d\mu}{\int_0^1\mu\,\psi_{\rm out}\,d\mu}. \tag{4}$$

The denominator is $-J=\frac23$. Thus $z_0$ is the flux-weighted mean cosine of the escaping phonons. Isotropic escape gives $(1/3)/(1/2)=\frac23$.

Actual escape is not isotropic. Integration of (1) along an escaping ray gives

$$\psi_{\rm out}(\mu)=\int_0^\infty\varphi(\mu u)e^{-u}\,du .$$

Phonons leaving near the normal come from deeper layers. Since $\varphi$ rises with depth (shown in section 4), $\psi_{\rm out}$ rises with $\mu$. Now $\int_0^1\mu(\mu-\frac23)d\mu=0$, so

$$\int_0^1\mu\left(\mu-\tfrac23\right)\psi_{\rm out}\,d\mu=\int_0^1\mu\left(\mu-\tfrac23\right)\left[\psi_{\rm out}(\mu)-\psi_{\rm out}(\tfrac23)\right]d\mu>0,$$

because both brackets have the same sign. Hence $z_0>\frac23$.

The outflow of the first estimate, $\frac23+\mu$, can be put into (4):

$$z_0\approx\frac{2/9+1/4}{1/3+1/3}=\frac{17}{24}=0.708 .$$

Two walls now give about 1.417, close to the full answer.

## 3. Solving the wall problem

Integration of (1) along all rays, followed by an average over direction, gives

$$\varphi(z)=\frac12\int_0^\infty E_1(|z-y|)\varphi(y)\,dy,\qquad E_1(u)=\int_0^1e^{-u/\mu}\frac{d\mu}{\mu}. \tag{5}$$

For $z<0$ call the right side $g(z)$. Since $E_1(y-z)\le e^{z}E_1(y)$ there, $g$ decays at least as $e^{z}$. Define

$$F(s)=\int_0^\infty\varphi e^{-sz}dz\ \ ({\rm Re}\,s>0),\qquad G(s)=\int_{-\infty}^0ge^{-sz}dz\ \ ({\rm Re}\,s<1).$$

The kernel $\frac12E_1(|u|)$ has the transform

$$K(s)=\frac12\int_0^1\left[\frac1{1+s\mu}+\frac1{1-s\mu}\right]d\mu=\frac1{2s}\ln\frac{1+s}{1-s}.$$

A convolution becomes a product, so $F+G=KF$, or

$$F(s)\,[1-K(s)]=-G(s),\qquad 0<{\rm Re}\,s<1. \tag{6}$$

The aim is to separate functions analytic on the right from functions analytic on the left. Since $K=\int_0^1d\mu/(1-s^2\mu^2)$, define

$$T(s)=\frac{s^2-1}{s^2}[1-K(s)]=(1-s^2)\int_0^1\frac{\mu^2\,d\mu}{1-s^2\mu^2}. \tag{7}$$

This function is even, $T(0)=\frac13$, and $T\to1$ at infinity. It has no zero away from the real cuts $|s|\ge1$: for complex $s^2$ the integral has an imaginary part of one sign, and for real $s^2<1$ it is positive. Thus $\ln T$ is analytic in the strip $|{\rm Re}\,s|<1$, and it falls as $1/|s|$ along the strip.

Cauchy's formula on the two sides of the strip splits it as $T(s)=T_+(s)T_+(-s)$. The side to the left of $s$ supplies $T_+(s)$. For ${\rm Re}\,s>0$ that side can be moved to the imaginary axis:

$$\ln T_+(s)=\frac1{2\pi}\int_{-\infty}^{\infty}\frac{\ln T(i\kappa)}{s-i\kappa}d\kappa
=\frac{s}{\pi}\int_0^\infty\frac{\ln T(i\kappa)}{s^2+\kappa^2}d\kappa. \tag{8}$$

The second form pairs $\kappa$ with $-\kappa$. By construction $T_+$ is analytic and nonzero for ${\rm Re}\,s>-1$, and it tends to 1 at infinity.

Insert $1-K=s^2T/(s^2-1)$ in (6), then separate the factors:

$$\frac{s^2T_+(s)}{s+1}F(s)=-\frac{s-1}{T_+(-s)}G(s).$$

The left side is analytic for ${\rm Re}\,s>0$, the right side for ${\rm Re}\,s<1$. Together they define one function analytic in the whole plane. One integration by parts shows that $F$ and $G$ fall as $1/|s|$, so this function is bounded, hence a constant $c$. Therefore

$$F(s)=\frac{c\,(1+s)}{s^2T_+(s)}. \tag{9}$$

Condition (3) requires $F=1/s^2+z_0/s+\dots$ near $s=0$. From $T(0)=T_+(0)^2$ we have $T_+(0)=1/\sqrt3$. Matching $1/s^2$ gives $c=1/\sqrt3$; matching $1/s$ gives $z_0=1-(\ln T_+)'(0)$.

For the derivative, use $\frac{s}{\pi}\int_0^\infty d\kappa/(s^2+\kappa^2)=\frac12$ to separate $\frac12\ln T(0)$ from (8). Dividing the remainder by $s$ and letting $s\to0$,

$$(\ln T_+)'(0)=\frac1\pi\int_0^\infty\ln[3T(i\kappa)]\frac{d\kappa}{\kappa^2}.$$

With $\kappa=\tan\alpha$, $K(i\kappa)=\alpha\cot\alpha$, $(1+\kappa^2)/\kappa^2=1/\sin^2\alpha$ and $d\kappa/\kappa^2=d\alpha/\sin^2\alpha$. Hence

$$z_0=1-\frac1\pi\int_0^{\pi/2}\ln\left[\frac{3(1-\alpha\cot\alpha)}{\sin^2\alpha}\right]\frac{d\alpha}{\sin^2\alpha}=0.710446. \tag{10}$$

The integrand tends to $\frac25$ at $\alpha=0$, so the integral is finite. Two walls give $2z_0=1.420892$.

As a limit, large $s$ in (9) gives $F\to c/s$, so $\varphi(0)=1/\sqrt3=0.577$. The wall value is lower than the extrapolated value $z_0$: the profile bends down near the contact.

## 4. The bent layer

Write $\varphi=z+z_0-d(z)$. The correction $d$ follows from inverting (9). Using $1/T_+(s)=T_+(-s)/T(s)$,

$$F(s)=\frac{T_+(-s)}{\sqrt3\,(s-1)[1-K(s)]},\qquad {\rm Re}\,s<1 .$$

To the left of the inversion line the singularities are the double pole at zero, which gives $z+z_0$, and the cut $s=-p$, $p>1$. Below and above the cut,

$$K=A\pm\frac{i\pi}{2p},\qquad A=\frac1{2p}\ln\frac{p+1}{p-1}.$$

The difference of $1/(1-K)$ across it is $2i(\pi/2p)/[(1-A)^2+(\pi/2p)^2]$. Multiplying by $T_+(p)/[-\sqrt3(p+1)]$ and dividing by $2\pi i$ gives $-w(p)$, where

$$d(z)=\int_1^\infty w(p)e^{-pz}dp,\qquad
w(p)=\frac{T_+(p)}{2\sqrt3\,p(p+1)}\,\frac1{(1-A)^2+(\pi/2p)^2}>0. \tag{11}$$

So $d$ is positive and decreasing, which makes $\varphi$ increasing, as section 2 required. Every exponent has $p\ge1$, hence

$$d(z)\le d(0)e^{-z},\qquad d(0)=z_0-\frac1{\sqrt3}=0.1331. \tag{12}$$

At one free path $d$ is already down to 0.0119.

The profile (11) was put back into integral equation (5) at depths 0.1, 1 and 3 free paths. The largest mismatch was $3.3\times10^{-11}$. The escaping intensity computed from it reproduced $z_0$ through (4), within $10^{-6}$; it is 2.91 times larger along the normal than at grazing angles.

## 5. Joining two walls

A real film has two layers, and each disturbs the other. Let the contacts sit at $+\frac12$ and $-\frac12$, and let $a=1/(\tau+2z_0)$. Denote by $\delta(z,\mu)$ the directional intensity whose mean is $d(z)$, so that the Milne solution is $z+z_0-\mu-\delta(z,\mu)$. Try the film field

$$\tfrac12-\psi_t=a\left[z+z_0-\mu-\delta(z,\mu)+\delta(\tau-z,-\mu)\right]. \tag{13}$$

Reversing both depth and direction preserves (1), so $\psi_t$ solves the transport equation exactly. The decaying parts carry no flux, because their flux is uniform and vanishes far away in the half-space. Hence $J_t=\frac23a$.

At $z=0$, for incoming $\mu>0$, the first four terms are the Milne solution at its wall and vanish together. What enters is $\frac12-a\delta(\tau,-\mu)$. Ray integration gives

$$\delta(\tau,-\mu)=\int_0^\infty d(\tau+\mu u)e^{-u}du,\qquad 0\le\delta(\tau,-\mu)\le d(\tau).$$

The choice of $a$ makes the means at $z$ and $\tau-z$ opposite, so the right contact has the opposite error.

The true field minus the trial field therefore has incoming values $+a\delta$ on the left and $-a\delta$ on the right. Let $P(\mu)$ be the probability that a phonon entering with cosine $\mu$ crosses the film. For any incoming data, the flux is $\int_0^1\mu P(f_{\rm left}-f_{\rm right})d\mu$; for black contacts this gives $J=\int_0^1\mu P\,d\mu$. Consequently

$$0\le J-\tfrac23a=2a\int_0^1\mu P\,\delta(\tau,-\mu)\,d\mu\le2a\,d(\tau)J .$$

Dividing by $aJ$ and using (2) gives the result:

$$0\le\tau+2z_0-\frac{L_{\rm eff}}{\Lambda}\le2d(\tau)\le0.267\,e^{-\tau}. \tag{14}$$

Within this model, the film conductivity at large $\tau$ is

$$k_{\rm film}=k\frac{L}{L_{\rm eff}}\simeq\frac{k}{1+1.421\,\Lambda/L}. \tag{15}$$

A separate numerical solution of the finite film, with $\varphi$ constant in each of many equal cells, gave these added lengths $L_{\rm eff}/\Lambda-\tau$:

| $\tau$ | added length | $2z_0$ minus added | bound $2d(\tau)$ |
|---|---|---|---|
| 0.001 | 1.3337 | 0.0872 | 0.2627 |
| 1 | 1.4093 | 0.0116 | 0.0238 |
| 2 | 1.4183 | 0.0026 | 0.0051 |
| 4 | 1.4207 | 0.0002 | 0.0004 |
| 8 | 1.4209 | 0.0000 | 0.0000 |

All rows satisfy (14) within the numerical tolerance of $3\times10^{-5}$ free paths. The added length goes from the ballistic $\frac43$ to $2z_0$, and most of the change has occurred by $\tau=1$. The two constants belong to opposite limits.

## 6. The GaAs numbers

The inputs are chosen for this example and are only roughly typical near 300 K; they are not reference data: $k=45$ W/(m K), lattice constant 0.565 nm and mean acoustic group speed 2000 m/s. There are four primitive cells per cubic cell, each with three acoustic modes of classical heat capacity $k_B$, so $C=0.919$ MJ/(m³ K). Then

$$\Lambda=\frac{3k}{Cv}=73.5\ {\rm nm},\qquad \tau=\frac{400}{73.5}=5.44 .$$

The two layers add $1.421\times73.5=104.4$ nm. The film conductivity is $45\times400/504.4=35.69$ W/(m K). Using $\frac43$ instead gives 36.15 W/(m K), which is 1.29% above the Milne value.

For a contact difference of 5 K, the flux is $k\Delta T/L_{\rm eff}=44.6$ kW/cm². This is far above the average dissipation of a chip, roughly of order 0.1 kW/cm²; the example puts several kelvin across less than a micrometre.

The temperature jump at each wall follows from (13). At the surface the trial field gives $\frac12-\varphi=a[1/\sqrt3+d(\tau)]$. The true field differs from this by at most $a\,d(\tau)$, because its incoming values differ by no more than that. Both terms in $d(\tau)$ are negligible here. With $a=1/(5.443+1.421)=0.1457$, the jump is $0.1457\times0.577\times5=0.42$ K. Extrapolating the straight interior profile would give $az_0\Delta T=0.52$ K. The larger number determines the added thickness; the smaller is the local jump at the surface.

## 7. Contacts that reflect

Suppose a contact at temperature deviation $E$ transmits a fraction $t$ and reflects the rest diffusely. Let $I$ be the isotropic intensity entering the film at the hot side, and $J_{\rm out}$ the flux arriving from the film. An isotropic intensity $R$ carries flux $R/2$, so the reflected part is $(1-t)2J_{\rm out}$. With $J=I/2-J_{\rm out}$,

$$I=tE+(1-t)(I-2J)\quad\Rightarrow\quad E-I=\frac{2(1-t)}{t}J .$$

Multiplying this extra drop by $2/(3J)$ gives an added length of

$$\frac43\,\frac{1-t}{t} \tag{16}$$

free paths per contact. It vanishes for $t=1$ and diverges for $t\to0$, as it should. Iterating the reflections numerically at $t=0.6$ and $0.9$ for this film agreed with (16) within $10^{-5}$ free paths.

At $t=0.9$ the two contacts add 0.296 free paths and reduce the film conductivity to 34.21 W/(m K). The difference $2z_0-\frac43$ is only 0.088 free paths. Reflection adds more than that whenever $t$, equal at both contacts, is below 0.968.

## 8. Beside a real film

Bulk GaAs is reasonably represented by the chosen conductivity, but its phonons do not share one free path. To size this effect, let the free path vary as the inverse square of frequency, with a Debye spectrum of acoustic modes and one speed. For $X$ equal to frequency divided by its maximum, the heat-capacity share is $3X^2dX$ and the path is $\Lambda/(3X^2)$. Their product integrates to $\Lambda$, so bulk conductivity is held fixed. All frequencies exchange energy through one local temperature. The numerical film conductivity is then about 28.5 W/(m K), about 20% below the gray value; doubling the number of frequency bands changed the effective thickness by less than 1%. In this model 24.7% of bulk heat is carried by paths longer than the film. The added length is about 3.2 gray free paths at this thickness; it should not be used as a constant for other films.

Real contacts can matter more still. A metal on a semiconductor often has an interface conductance $G$ of order 100 MW/(m² K). One such contact is then worth about $k/G=450$ nm of bulk GaAs, more than the film itself. The value $t=0.9$ in section 7 describes a nearly transparent contact, and the comparisons here hold only for contacts of that kind.

The other corrections estimated here are smaller than the spectral one. With a rough acoustic Debye temperature of 270 K, the heat capacity is 0.961 of its classical value. At fixed $k$ and $v$ this lengthens $\Lambda$ and lowers the film conductivity to 35.39 W/(m K). The choice of speed matters more: a Debye spectrum with this temperature and a single speed implies about 3230 m/s, not 2000 m/s. With $k$ and the classical $C$ held fixed, that speed would raise the gray film value to 38.7 W/(m K). It would also raise the spectral value, computed above with 2000 m/s, to 31.6 W/(m K), which is 18.5% below the corresponding gray value. If bulk conductivity falls as $T^{-1.2}$, it changes by 2.0% over the 5 K difference. At 350 K, with $C$ and $v$ held fixed, the film value is 30.73 W/(m K).

For this film the spectrum of free paths therefore matters much more than replacing $\frac43$ by 1.42, and even modest contact reflection matters more. The Milne constant is the right one for a thick gray film between black contacts, and for checking a gray transport calculation at the percent level. It does not by itself make a prediction for a real GaAs film accurate to one percent. The remaining computed values are in the numerical output below.

## Calculated quantities

```
Milne length z0: 0.710446 free paths
Two layers, 2*z0: 1.420892 free paths
Half-range closure, each side: 0.666667 free paths
Hand estimate, each side: 0.708333 free paths
Flux-weighted escape cosine: 0.710446
Escaping intensity, normal/grazing: 2.908
Half-space wall value phi(0): 0.577350
Layer d(0), d(1): 0.13310, 0.01191 free paths
Largest Milne-equation residual: 3.3e-11
Film: L/Lambda, added length, 2*z0-added, bound (free paths)
  0.001  1.33366  0.08723  0.26272
  0.500  1.39348  0.02741  0.06031
  1.000  1.40932  0.01157  0.02381
  2.000  1.41828  0.00261  0.00506
  4.000  1.42070  0.00019  0.00035
  8.000  1.42089  0.00000  0.00000
GaAs example, rough typical inputs
Temperature: 300 K
Bulk conductivity: 45.0 W/(m K)
Lattice constant: 0.565 nm
Mean phonon speed: 2000 m/s
Film thickness: 400 nm
Contact difference: 5.0 K
Acoustic heat capacity: 0.919 MJ/(m3 K)
Gray free path: 73.5 nm
Optical thickness: 5.443
Added thickness: 104.4 nm
Added thickness with 4/3: 98.0 nm
Effective thickness: 504.4 nm
Film conductivity, 2*z0: 35.69 W/(m K)
Film conductivity, 4/3: 36.15 W/(m K)
Film conductivity, direct: 35.69 W/(m K)
Excess of the 4/3 result: 1.29 %
Heat flux: 44.61 kW/cm2
Temperature jump at each wall: 0.421 K
Effects left out, sized for this film
Spectral paths, film conductivity: 28.48 W/(m K)
Spectral added length: 3.158 gray free paths
Bulk heat share with path > L: 24.7 %
Trial contact transmission: 0.90
Added by reflection, both sides: 0.296 free paths
Film conductivity with reflection: 34.21 W/(m K)
Transmission where reflection adds 2*z0-4/3: 0.968
Acoustic Debye temperature: 270 K
Quantum/classical heat capacity: 0.961
Film conductivity, quantum capacity: 35.39 W/(m K)
Conductivity exponent in 1/T: 1.2
Bulk conductivity change across film: 2.0 %
Film conductivity at 350 K: 30.73 W/(m K)
```
